# Low-temperature acoustic-phonon resistivity of a degenerate two-dimensional electron gas

## Result and conditions

Bulk acoustic phonons give a degenerate two-dimensional electron gas a resistivity $\rho=m/(n_se^2\tau)$ that at low temperature follows a power law $T^n$, with

$$\frac1\tau=\frac{m\,g^2J\,n!\,\zeta(n)}{4\pi^2\hbar\rho_mk_F^3}\,\frac{(k_BT)^n}{(\hbar v)^{n+1}}\times\begin{cases}1&\text{bare}\\ q_{TF}^{-2}&\text{screened.}\end{cases}\tag{1}$$

| Coupling | $g$ | bare $n$, $J$ | screened $n$, $J$ |
|---|---|---|---|
| deformation | $\Xi$ | 5, $\pi/2$ | 7, $3\pi/8$ |
| piezo, longitudinal | $ee_{14}/\varepsilon_s$ | 3, $45\pi/256$ | 5, $63\pi/512$ |
| piezo, transverse | $ee_{14}/\varepsilon_s$ | 3, $59\pi/256$ | 5, $87\pi/512$ |

Here $m$ is the effective mass, $n_s$ the sheet density, $k_F=\sqrt{2\pi n_s}$, $\rho_m$ the mass density, $v$ the sound speed of the branch, $\Xi$ the deformation potential, $e_{14}$ the piezoelectric constant, $\varepsilon_s$ the static permittivity and $e>0$. The transverse row sums both polarizations. The prefactors hold for isotropic sound speeds and a (001) layer of a zincblende crystal.

The model has one parabolic subband with spin degeneracy two, and phonons in equilibrium, so there is no phonon drag. The electron distribution is taken as a rigidly drifted Fermi function. This presumes that fast collisions between electrons, or impurity scattering much stronger than phonon scattering, maintain that shape. With phonon scattering alone the distribution deforms in energy, which in the layer treated below would lower the resistivity by about a quarter at 1 K and a sixth at 3 K, but by less than 1 % at 0.1 K and 10 K. The thermal wavevector $k_T=k_BT/(\hbar v)$ must be far below $2k_F$, the inverse layer thickness and, for the screened laws, $q_{TF}$. Further conditions are $v\ll v_F$, $k_BT\ll E_F$ and $k_T\ell\gg1$, with $\ell$ the mean free path.

## The two couplings

Write the phonon wavevector as $\mathbf Q=Q\boldsymbol\beta=(\mathbf q,q_z)$, with $q=Q\sin\alpha$ in the layer, and $\omega=vQ$. Abbreviate $s=\sin\alpha$, $c=\cos\alpha$. A wave of polarization $\boldsymbol\eta$ has displacement $\mathbf d=\boldsymbol\eta\,a\,e^{i\mathbf Q\cdot\mathbf r}$. For a longitudinal wave the deformation energy is $\Xi\nabla\cdot\mathbf d$, with amplitude $i\,\Xi Qa$.

The piezoelectric polarization is $P_x=e_{14}(\partial_yd_z+\partial_zd_y)$ and its cyclic partners. Hence

$$\boldsymbol\beta\cdot\mathbf P=iQa\,e_{14}S,\qquad S=2(\eta_x\beta_y\beta_z+\eta_y\beta_z\beta_x+\eta_z\beta_x\beta_y).\tag{2}$$

Before the electrons respond there is no free charge, so $\varepsilon_s\boldsymbol\beta\cdot\mathbf E+\boldsymbol\beta\cdot\mathbf P=0$. With $\mathbf E=-i\mathbf Q\phi$ this gives $\phi=e_{14}Sa/\varepsilon_s$ and the electron energy $-e\phi$. It lacks the factor $Q$ of the deformation energy, because integrating the field to a potential removes the gradient in the strain. It is also real where the deformation amplitude is imaginary, so the squared magnitudes add without a cross term.

Quantizing the displacement gives the squared matrix element, apart from the factor $N$ for absorption or $N+1$ for emission,

$$|M_{\mathbf Q}|^2=\frac{\hbar\Lambda^2}{2\rho_mV\omega},\qquad \Lambda^2=\Xi^2Q^2\ \text{ or }\ \left(\frac{ee_{14}}{\varepsilon_s}\right)^2S^2.\tag{3}$$

$S^2$ is unchanged by a quarter turn about the layer normal, so its azimuthal average suffices below. For longitudinal waves $\boldsymbol\eta=\boldsymbol\beta$ and $S=6\beta_x\beta_y\beta_z$. Since $\langle\sin^2\varphi\cos^2\varphi\rangle=1/8$,

$$A_L=\langle S^2\rangle=\tfrac92s^4c^2.\tag{4}$$

Summed over three orthogonal polarizations, $S^2$ equals $4(\beta_y^2\beta_z^2+\beta_z^2\beta_x^2+\beta_x^2\beta_y^2)$, with average $4s^2c^2+s^4/2$. Subtracting (4), and multiplying the first two terms by $s^2+c^2=1$, gives the transverse sum

$$A_T=4s^2c^2(s^2+c^2)+\tfrac12s^4(s^2+c^2)-\tfrac92s^4c^2=4s^2c^4+\tfrac12s^6.\tag{5}$$

## Momentum balance

Let the electrons drift with velocity $\mathbf u$, so that $f_{\mathbf k}=f_0(\varepsilon_k-\hbar\mathbf k\cdot\mathbf u)$. Their momentum density is $n_sm\mathbf u$. A phonon takes an electron from $\mathbf k$ to $\mathbf k+\mathbf q$ on absorption, and emission is the reverse. With $f=f_{\mathbf k}$ and $f'=f_{\mathbf k+\mathbf q}$, the net emission contains

$$f'(1-f)(N+1)-f(1-f')N.$$

Energy conservation makes the arguments of $f'$ and $f$ differ by $\hbar(\omega-\mathbf q\cdot\mathbf u)$. For Fermi functions this implies $f'(1-f)=(f-f')\tilde N$ and $f(1-f')=(f-f')(\tilde N+1)$, where $\tilde N=N(\omega-\mathbf q\cdot\mathbf u)$ is a Bose function. The bracket is therefore $(f-f')(\tilde N-N)$. It vanishes at $\mathbf u=0$, as detailed balance requires. To first order,

$$\tilde N-N=-\frac{\partial N}{\partial\omega}\,\mathbf q\cdot\mathbf u=\frac{\hbar\,\mathbf q\cdot\mathbf u}{k_BT}N(N+1).\tag{6}$$

The remaining factor can be taken at $\mathbf u=0$. For layer area $\mathcal A$ define

$$\chi''(q,\omega)=\frac{2\pi}{\mathcal A}\sum_{\mathbf k}(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\hbar\omega),\tag{7}$$

where the 2 counts spin. The golden rule gives the net emission rate $(2/\hbar)|M_{\mathbf Q}|^2\mathcal A\chi''(\tilde N-N)$. Each event removes momentum $\hbar\mathbf q$. Two factors modify the matrix element: $G(q_z)$, the squared Fourier transform of the electron density across the layer, and $1/\epsilon(q)^2$ from screening. Replacing the sum over $\mathbf Q$ by $V\int d^3Q/(2\pi)^3$, and $q_x^2$ by its average $q^2/2$, we obtain

$$\frac{n_sm}{\tau}=\frac{\hbar^2}{2\rho_mk_BT}\int\!\frac{d^3Q}{(2\pi)^3}\,\frac{q^2\Lambda^2G\,\chi''}{\omega\,\epsilon^2}N(N+1).\tag{8}$$

For a degenerate gas the energy integral of $f_0(\varepsilon)-f_0(\varepsilon+\hbar\omega)$ is $\hbar\omega$, even when $\hbar\omega$ is comparable with $k_BT$. With the density of states $D_0=m/(\pi\hbar^2)$,

$$\chi''=\pi D_0\hbar\omega\left\langle\delta\!\left(\hbar v_Fq\cos\vartheta+\frac{\hbar^2q^2}{2m}\right)\right\rangle_{\vartheta}=\frac{D_0\,\omega}{v_FqR},\quad R=\sqrt{1-\left(\frac q{2k_F}\right)^2}.\tag{9}$$

The two roots have $\cos\vartheta=-q/(2k_F)$ and $|\sin\vartheta|=R$; together they contribute $1/(\pi\hbar v_FqR)$. The phonon energy was dropped inside the delta function, which needs $vQ\ll v_Fq$. This fails for $\sin\alpha\lesssim v/v_F$, but the bare deformation integrand carries $\sin^2\alpha$ and the others higher powers, so that corner has a weight of order $(v/v_F)^3$ or less. Over all angles, dropping the phonon energy changes the low-temperature rate by a relative amount of order $(v/v_F)^2$.

Insert (9) in (8), with $d^3Q=2\pi q\,dq\,dq_z$, $D_0/n_s=2m/(\hbar^2k_F^2)$ and $v_F=\hbar k_F/m$:

$$\boxed{\frac1\tau=\frac{m}{4\pi^2\hbar\rho_mk_F^3k_BT}\int_0^{2k_F}\!\!dq\int_{-\infty}^{\infty}\!\!dq_z\,\frac{q^2\Lambda^2G\,N(N+1)}{\epsilon(q)^2R}}\tag{10}$$

One factor $q$ comes from the area element. Another two come from the momentum lost in small-angle scattering, and $\chi''/\omega$ removes one.

As a test, the friction was integrated from the golden rule with an explicitly drifted Fermi function and full energy conservation, for a thin sheet at 0.2 K with the parameters used below. The largest deviation from (10) among all couplings, bare and screened, was 0.05 %.

## Static screening

A static potential energy $U$ lowers the sheet density by $\Pi U$, where

$$\Pi(q)=\frac2{\mathcal A}\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}}.$$

The two terms contribute equally, as the shift $\mathbf k\to-\mathbf k-\mathbf q$ shows. At zero temperature, with $\mathbf q$ along $x$, integrating over $k_y$ gives a strip of length $2\sqrt{k_F^2-k_x^2}$. With $z=k_x/k_F$ and $y=q/(2k_F)$,

$$\Pi=\frac{2mk_F}{\pi^2\hbar^2q}\,\mathcal P\!\!\int_{-1}^{1}\frac{\sqrt{1-z^2}}{z+y}\,dz.\tag{11}$$

Use $1-z^2=(1-y^2)-(z+y)(z-y)$. The integral becomes

$$(1-y^2)\,\mathcal P\!\!\int_{-1}^1\frac{dz}{(z+y)\sqrt{1-z^2}}-\int_{-1}^1\frac{z-y}{\sqrt{1-z^2}}\,dz .$$

The second term, with its sign, is $\pi y$. In the first, put $z=\cos\theta$ and $t=\tan(\theta/2)$; it becomes $\mathcal P\int_0^\infty2\,dt/[(1+y)-(1-y)t^2]$. For $y<1$ the antiderivative is a multiple of $\ln|(t_0+t)/(t_0-t)|$, with $t_0^2=(1+y)/(1-y)$. It vanishes at both ends, and its divergences on the two sides of the pole cancel. Thus $\Pi=D_0$ for $q<2k_F$, the whole range in (10).

In a thin sheet the Coulomb interaction is

$$\frac{e^2}{\varepsilon_s}\int\frac{dq_z}{2\pi}\frac1{q^2+q_z^2}=\frac{e^2}{2\varepsilon_sq}.$$

Self-consistency in the mean-field (random-phase) approximation requires $U=U_0-(e^2/2\varepsilon_sq)D_0U$, so

$$U=\frac{U_0}{\epsilon},\qquad\epsilon=1+\frac{q_{TF}}q,\qquad q_{TF}=\frac{e^2D_0}{2\varepsilon_s}.\tag{12}$$

This applies to both couplings: a deformation energy also displaces electrons, and their charge opposes it. At long wavelength

$$\frac1{\epsilon^2}=\frac{q^2}{q_{TF}^2}\left(1-\frac{2q}{q_{TF}}+\cdots\right).\tag{13}$$

The leading factor $q^2$ supplies two powers of temperature. The correction is linear in $q$, so the screened laws are approached slowly.

## Power counting and prefactors

At low temperature $G\to1$, $R\to1$, and the limit $2k_F$ can be moved to infinity. Use $dq\,dq_z=Q\,dQ\,d\alpha$ with $0<\alpha<\pi$. The bare integrands then contain

$$\text{deformation: }Q^2Q^2Q\,dQ=Q^5dQ,\qquad\text{piezoelectric: }Q^2Q\,dQ=Q^3dQ.\tag{14}$$

Screening multiplies each by $Q^2\sin^2\alpha/q_{TF}^2$. With $x=Q/k_T$, integration by parts gives

$$\int_0^\infty\!\frac{x^ne^x}{(e^x-1)^2}dx=n\int_0^\infty\!\frac{x^{n-1}}{e^x-1}dx=n!\,\zeta(n).\tag{15}$$

The integral over $Q^ndQ$ scales as $k_T^{n+1}$, and the factor $1/(k_BT)$ in (10) leaves $T^n$. Hence $n=5,3$ bare and $7,5$ screened.

The angular factors follow from $\int_0^\pi s^{2p}d\alpha=\pi/2,\ 3\pi/8,\ 5\pi/16,\ 35\pi/128,\ 63\pi/256$ for $p=1$ to 5. Deformation coupling has $J=\int s^2d\alpha$ bare and $\int s^4d\alpha$ screened. For the piezoelectric couplings, (4) and (5) give

$$\begin{aligned}
J_L&=\tfrac92\!\int\! s^6c^2d\alpha=\tfrac92\cdot\tfrac{5\pi}{128}=\tfrac{45\pi}{256},\\
J_T&=\int\!(4s^4c^4+\tfrac12s^8)d\alpha=\tfrac{12\pi}{128}+\tfrac{35\pi}{256}=\tfrac{59\pi}{256},\\
J_L^{scr}&=\tfrac92\!\int\! s^8c^2d\alpha=\tfrac92\cdot\tfrac{7\pi}{256}=\tfrac{63\pi}{512},\\
J_T^{scr}&=\int\!(4s^6c^4+\tfrac12s^{10})d\alpha=\tfrac{12\pi}{256}+\tfrac{63\pi}{512}=\tfrac{87\pi}{512}.
\end{aligned}\tag{16}$$

This completes (1). Bare deformation and screened piezoelectric coupling both give $T^5$, so that exponent alone does not identify the mechanism.

The integrand in (15) peaks at $x=2.6$, 4.9 and 7.0 for $n=3$, 5 and 7. The relevant phonons therefore have $Q$ of roughly $nk_T$, and the laws need temperatures well below $T_{BG}=2\hbar vk_F/k_B$.

## Finite thickness and high temperature

For the layer density $|\psi|^2=\tfrac12b^3z^2e^{-bz}$, whose mean distance from the interface is $3/b$,

$$G=\left(1+\frac{q_z^2}{b^2}\right)^{-3},\qquad\epsilon=1+\frac{q_{TF}}qH,\qquad H=\frac{8+9y_b+3y_b^2}{8(1+y_b)^3},\tag{17}$$

with $y_b=q/b$. $H$ is the sheet interaction averaged over the densities of both charges, $H=\int(dq_z/2\pi)\,2q\,G/(q^2+q_z^2)$. Thickness has two opposing effects: $G<1$ weakens the coupling, while $H<1$ weakens screening and so strengthens scattering. Since $H\approx1-15q/(8b)$ at small $q$, the correction in (13) becomes

$$-\frac{2q}{q_{TF}}\left(1-\frac{15q_{TF}}{8b}\right).\tag{18}$$

In the opposite limit, $k_BT\gg\hbar vQ$ for all phonons that the layer admits, $N(N+1)\to(k_BT/\hbar vQ)^2$. For bare deformation coupling the integrals separate: $\int_0^{2k_F}q^2dq/R=2\pi k_F^3$ and $\int G\,dq_z=3\pi b/8$. Equation (10) gives

$$\frac1\tau=\frac{3m\Xi^2b\,k_BT}{16\hbar^3\rho_mv^2}.\tag{19}$$

The rate is linear in $T$. Within this one-subband model the linear law does not even need a degenerate gas, because quasi-elastic scattering with this coupling has a rate independent of the electron energy.

## A GaAs-like heterojunction

Take the rough typical values $n_s=3\times10^{11}$ cm$^{-2}$, $m=0.067\,m_e$, $\Xi=8$ eV, $e_{14}=0.16$ C/m$^2$, relative permittivity 12.9 and $\rho_m=5320$ kg/m$^3$. Rough elastic constants, isotropically averaged, give $v_L=5134$ m/s and $v_T=3016$ m/s. Then $k_F=0.137$ nm$^{-1}$, $q_{TF}=0.196$ nm$^{-1}$, $E_F=10.7$ meV, and $T_{BG}=10.8$ K (longitudinal) or 6.3 K (transverse).

For these numbers (1) gives, in ohms with $T$ in kelvin,

$$\rho_D=5.4\times10^{-3}T^5,\quad\rho_P=6.2\times10^{-2}T^3\quad\text{(bare)},$$
$$\rho_D=2.8\times10^{-3}T^7,\quad\rho_P=3.7\times10^{-2}T^5\quad\text{(screened)}.$$

At 0.1 K the screened piezoelectric law gives $3.7\times10^{-2}\times10^{-5}=3.7\times10^{-7}\ \Omega$. The bare one gives $6.2\times10^{-5}\ \Omega$, about 170 times more. Screened deformation coupling adds $2.8\times10^{-10}\ \Omega$, which is negligible here.

Exponents read directly from the golden-rule friction between 0.01 and 0.02 K are 5.000 and 3.000 bare, and 6.974 and 4.968 screened. In a thin sheet at 0.3 K, the bare exponents from (10) are still 5.03 and 3.03, but the screened ones have fallen to 6.63 and 4.61. The slow approach follows from (13): for transverse phonons at 0.3 K, $5k_T=5\times0.3\times0.0434=0.065$ nm$^{-1}$, a third of $q_{TF}$. At 1 K the bare deformation exponent is 5.35. It can exceed 5 because $1/R$ grows with $q$ before the cutoff at $2k_F$ takes over.

For a layer with $3/b=10$ nm, both mechanisms screened, (10) gives:

| $T$ (K) | $\rho$ ($\Omega$) | mobility (cm$^2$/Vs) | local exponent |
|---|---|---|---|
| 0.1 | $3.7\times10^{-7}$ | $5.6\times10^{13}$ | 4.99 |
| 1 | $2.0\times10^{-2}$ | $1.1\times10^{9}$ | 3.98 |
| 3 | 0.55 | $3.8\times10^7$ | 2.12 |
| 10 | 3.4 | $6.1\times10^6$ | 1.16 |

At 0.1 K the exponent is closer to 5 than the thin-sheet piezoelectric value, 4.81. Equation (18) explains this: $15q_{TF}/(8b)=1.23$, so the linear correction shrinks to about a quarter of its thin-sheet size and changes sign. Alone it would put the exponent slightly above 5; the terms of higher order in $q$ from (17) act the other way and leave it just below. The closeness to 5 depends on the thickness: at 0.1 K the exponent is 4.91 for $3/b=5$ nm and 5.10 for 20 nm. At 1 K, thickness raises the resistivity by a factor 1.5 relative to a thin sheet, through weaker screening. At 10 K it lowers it by a factor 0.52, as the loss of coupling at large $q_z$ prevails.

## Comparison with real devices

The parameters are of the order found in high-quality GaAs heterojunctions, but the calculated mobilities leave out impurities. An impurity-limited mobility of $10^7$ cm$^2$/Vs, which is high, gives a residual resistivity of 2.08 $\Omega$. The phonon part at 1 K is then about 1 % of it, and at 0.1 K about $2\times10^{-7}$ of it. The impurity part is not strictly constant either: in the same mean-field screening, its temperature dependence changes it at 1 K by up to about half a percent, depending on the impurities: about 0.5 % for charges within a thin sheet, 0.4 % for short-range scatterers in the layer above, 0.1 % for background or interface charges, and less for remote donors. For the first two kinds, subtracting a constant does not isolate the phonon part there. In such a sample the asymptotic regime is buried under the residual resistance, while the part that is easier to resolve, at a few kelvin, has a smaller and changing exponent.

Real crystals also break the assumption of isotropic sound. Solving the cubic elastic wave equation with the same elastic constants multiplies the screened low-temperature coefficients by 2.43 for deformation and 0.71 for piezoelectric coupling. Of the 2.43, the quasi-longitudinal branch supplies 1.01; the rest comes from the slower quasi-transverse waves, which carry some dilation in a cubic crystal. The exponents survive, because the speeds depend on direction but not on $Q$. The uncertainty of $\Xi$ enters squared: a 20 % larger value raises $\rho_D$ by 44 %. The actual spread is wider, since fits to heterojunction mobilities often use about 12 eV; that value multiplies $\rho_D$ by 2.25 and lowers the 10 K mobility in the table from $6.1\times10^6$ to $3.6\times10^6$ cm$^2$/Vs.

Some of the other approximations can be checked with the numbers of this example. The retardation parameter $v/v_F$ is at most 0.022. Thermal smearing, $k_BT/E_F$, is 0.008 at 1 K and 0.08 at 10 K. Using the finite-temperature $\chi''$ and $\Pi(q)$ in (8) raises the tabulated resistivity by under 1 % at 3 K and by 3 % at 10 K, to 3.5 $\Omega$, and moves the 10 K exponent from 1.16 to 1.19; almost all of this comes from the weaker screening near $2k_F$. With the impurity mobility above, $\ell=90$ µm and $k_T\ell=230$ for longitudinal phonons at 0.1 K; this product falls in proportion to $T$, so in a dirtier sample or at much lower temperature the clean-limit response (9) fails. Optical phonons of roughly 36 meV have an occupation of order $10^{-18}$ at 10 K. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
density 3.0e+11 cm^-2, mass 0.067 m_e
Xi 8.0 eV, e14 0.16 C/m^2, eps_r 12.9
mass density 5320 kg/m^3
c11, c12, c44 = 119, 54, 59 GPa
sound speeds L 5134, T 3016 m/s
kF 0.1373, qTF 0.1963 nm^-1
EF 10.72 meV = 124.4 K, vF 2.372e+05 m/s
T_BG: L 10.77 K, T 6.33 K
k_T at 1 K: L 0.0255, T 0.0434 nm^-1
golden rule vs reduced, 0.2 K: max dev 0.05 %
reduced vs power laws, 1 mK: max dev 0.23 %
high-T linear law at 300 K: ratio 0.9999
golden-rule exponents, 0.01 to 0.02 K:
  bare D 5.000, P 3.000
  screened D 6.974, P 4.968
power-law coefficients, rho = C (T/1 K)^n:
  D bare: n=5, C=5.400e-03 ohm
  P bare: n=3, C=6.225e-02 ohm
  D screened: n=7, C=2.792e-03 ohm
  P screened: n=5, C=3.655e-02 ohm
local exponents, thin sheet: T(K) D P | screened D P
   0.01  5.00 3.00 | 6.98 4.98
   0.03  5.00 3.00 | 6.95 4.93
   0.10  5.00 3.00 | 6.84 4.81
   0.30  5.03 3.03 | 6.63 4.61
   1.00  5.35 3.13 | 6.47 4.00
   3.00  3.18 1.85 | 3.29 1.98
  10.00  2.13 1.14 | 2.14 1.16
layer: mean distance 10 nm, b 0.30 nm^-1
screened, with thickness: T(K) rho_D rho_P (ohm) mu(cm2/Vs) n_total
   0.10 2.847e-10 3.715e-07 5.60e+13 4.99
   0.30 5.859e-07 8.149e-05 2.53e+11 4.79
   1.00 1.733e-03 1.795e-02 1.06e+09 3.98
   3.00 2.352e-01 3.101e-01 3.82e+07 2.12
  10.00 1.902e+00 1.486e+00 6.14e+06 1.16
thickness effect, rho(layer)/rho(thin), screened total:
  0.3 K: 1.549
  1.0 K: 1.515
  10.0 K: 0.518
elastic anisotropy, cubic/isotropic prefactor:
  bare: D 1.40, P 0.77
  screened: D 2.43, P 0.71
impurity mobility 1e+07 cm2/Vs: rho 2.081 ohm
mean free path 90.4 um, k_T*path (L, 0.1 K) 230
v/vF: L 0.0216, T 0.0127
kB*T/EF: 1 K 0.0080, 10 K 0.0804
optical phonon 36 meV, occupation at 10 K 7.2e-19
```
